**Image energy beside a grounded metal and the Schottky lowering it produces**

The program tests that a charge $q$ at distance $x$ from a grounded plane has energy $q\phi_{\rm ind}/2$, where $\phi_{\rm ind}$ is the potential of the charge it induces. For an electron in a dielectric of permittivity $\varepsilon$ and an applied field $F$, the barrier lowering is then $\sqrt{e^3F/4\pi\varepsilon}$. It asserts by quadrature that the surface charge cancels the potential at three points on the plane, and that the removal work is half the full product when the induced charge follows and the full product when it is frozen. It also asserts the half-space field energy, the charge induced on a second plate, and the position and height of the numerically found barrier top. Further assertions compare the emission integral with Richardson's law, the tunnelling action with the curvature of the top, and the permittivities read from a Schottky plot with their expected values. For a model tantalum electrode on its oxide at 0.5 MV/cm and 400 K, the output shows a lowering of 0.126 eV with the half and 0.179 eV without it. The over-the-top current is then too large by a factor of 4.6, and the relative permittivity fitted to over-the-top currents alone is 9.0 instead of 4.5. The last lines give rough estimates for tunnelling, lattice response, a shift of the image term, the second electrode and trapped charge. The tunnelling factor of 1.9 is a crude WKB value: the thermal wavelength is about 12 nm, while the top lies only 1.3 nm from the metal, and reflection at the metal surface is left out. Direct solutions for several model metals give factors of about 0.6 to 0.9, so even the direction of the change is uncertain. The shift of the image term is not a full screening estimate, because it omits the potential drop inside the metal. With that drop included, the lowering is almost unchanged if one permittivity applies throughout, and rises by about 11 meV if the static value applies to the steady field.

## Verification by program

```python
"""
Result under test: a charge q at distance x from a grounded metal plane has
the energy U = q*phi_ind/2, where phi_ind is the potential of the induced
charge at q. For an electron U = -e^2/(16 pi eps x). In an applied field F the
barrier then falls by sqrt(e^3 F/(4 pi eps)); without the half, by sqrt(2) times that.

Symbols: eps = permittivity, F = field magnitude, x = distance from the metal,
a = coefficient of the image energy -a/x.
The electrostatic tests use a unit charge and the Coulomb law 1/r.
The device example uses eV, nm and V/nm inside the functions.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1


# ---------- electrostatics of a unit charge beside a grounded plane ----------
def surface_charge(r, x):
    """Proposed induced charge density; the tests below check it."""
    return -x / (2 * np.pi * (r * r + x * x) ** 1.5)


def plane_potential(rho, x):
    """Total potential on the plane at radius rho, by summing charged rings."""
    def ring(r):
        complement = ((r - rho) / (r + rho)) ** 2
        charge = 2 * np.pi * r * surface_charge(r, x)
        return charge * 2 * ellipkm1(complement) / (np.pi * (r + rho))
    far = 2 * rho + x
    induced = (quad(ring, 0, rho)[0] + quad(ring, rho, far)[0]
               + quad(ring, far, np.inf)[0])
    return induced + 1 / np.hypot(rho, x)


def attraction(x_source, x_probe):
    """Pull on a unit charge at x_probe by the surface charge that
    belongs to a unit charge at x_source."""
    def ring(u):
        r = x_source * u
        weight = -2 * np.pi * r * surface_charge(r, x_source) * x_source
        return weight * x_probe / (r * r + x_probe ** 2) ** 1.5
    return quad(ring, 0, np.inf, limit=200)[0]


def removal_work(x, frozen):
    """Work to take the charge from x to infinity; distance is x/s."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    total = 0.0
    for node, weight in zip(nodes, weights):
        s = (node + 1) / 2
        distance = x / s
        source = x if frozen else distance
        total += weight / 2 * attraction(source, distance) * x / s ** 2
    return total


def field_interaction(x, half_space):
    """Size of the cross term of the fields of charge and image, integrated
    over z > 0 or over all space, in spherical shells about the charge."""
    def shell(radius):
        low = max(-1.0, -x / radius) if half_space else -1.0
        def angular(c):
            square = radius ** 2 + 4 * x * radius * c + 4 * x * x
            return (radius + 2 * x * c) / square ** 1.5
        return quad(angular, low, 1.0, limit=200)[0]
    # shells that do not enclose the image and lie wholly inside the
    # region carry no net cross term; this is checked separately
    start = x if half_space else 2 * x
    return 0.5 * quad(shell, start, np.inf, limit=200)[0], shell(0.7 * x)


x_test = 1.0
for rho_test in (0.3, 1.0, 4.0):
    assert abs(plane_potential(rho_test, x_test)) < 1e-6
induced_potential = -quad(lambda r: 2 * np.pi * r * surface_charge(r, x_test)
                          / np.hypot(r, x_test), 0, np.inf)[0]
work_following = removal_work(x_test, frozen=False)
work_frozen = removal_work(x_test, frozen=True)
field_half, inner_half = field_interaction(x_test, True)
field_all, inner_all = field_interaction(x_test, False)
assert abs(attraction(1.7, 1.7) - 1 / (2 * 1.7) ** 2) < 1e-7
assert abs(induced_potential - 1 / (2 * x_test)) < 1e-7
assert abs(work_following - induced_potential / 2) < 1e-5
assert abs(work_frozen - induced_potential) < 1e-5
assert abs(inner_half) < 1e-9 and abs(inner_all) < 1e-9
assert abs(field_half - work_following) < 1e-5
assert abs(field_all - induced_potential) < 1e-5


# ---------- two plates: charge drawn from the battery ----------
def anode_charge(x, gap):
    """Charge induced on the plate at z = gap by a unit charge at x."""
    n = np.arange(-2000, 2001)
    from_plus = gap - (2 * n * gap + x)
    from_minus = gap - (2 * n * gap - x)
    radius = np.linspace(0, 10 * gap, 2001)
    density = np.array([
        -np.sum(from_plus / (r * r + from_plus ** 2) ** 1.5
                - from_minus / (r * r + from_minus ** 2) ** 1.5) / (4 * np.pi)
        for r in radius])
    return trapezoid(2 * np.pi * radius * density, radius)


anode_share = anode_charge(0.3, 1.0)
assert abs(anode_share + 0.3) < 2e-4


def two_plate_factor(x, gap):
    """Replaces 1/x in the image energy -a/x when a second plate is present."""
    n = np.arange(1, 5001)
    extra = (1 / (2 * n * gap - 2 * x) + 1 / (2 * n * gap + 2 * x)
             - 1 / (n * gap))
    return 1 / x + 2 * np.sum(extra)


step = 1e-3
slope_energy = -(two_plate_factor(6 + step, 20.0)
                 - two_plate_factor(6 - step, 20.0)) / (2 * step) / 4
lattice = 2 * 6.0 - 2 * 20.0 * np.arange(-5000, 5001)
force_images = np.sum(np.sign(lattice) / lattice ** 2)
assert abs(slope_energy / force_images - 1) < 1e-4

# ---------- device example: rough typical inputs ----------
barrier = 1.0            # eV, zero-field barrier
eps_optical = 4.5        # relative permittivity, fast response
eps_static = 25.0        # relative permittivity, slow response
mass_ratio = 0.3         # effective mass / free-electron mass
thickness = 20.0         # nm
field_mv_cm = 0.5        # MV/cm
temperature = 400.0      # K
screening = 0.05         # nm, displacement of the image plane
vibration = 0.05         # eV, lattice vibration quantum
breakdown = 4.0          # MV/cm

field = field_mv_cm * 0.1                              # V/nm
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
mass = mass_ratio * sc.m_e
hbar2_mass = sc.hbar ** 2 / (mass * sc.e) * 1e18       # eV nm^2
kt = sc.k * temperature / sc.e                         # eV
a_right = coulomb / eps_optical * work_following
a_wrong = coulomb / eps_optical * induced_potential


def lowest(function):
    """Position and value of the minimum of the barrier reduction."""
    found = minimize_scalar(function, bounds=(0.05, 10.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, found.fun


def lowering(a, f):
    return lowest(lambda x: a / x + f * x)


x_right, drop_right = lowering(a_right, field)
x_wrong, drop_wrong = lowering(a_wrong, field)
field_si = field * 1e9
eps_si = eps_optical * sc.epsilon_0
drop_formula = np.sqrt(sc.e * field_si / (4 * np.pi * eps_si))
x_formula = np.sqrt(sc.e / (16 * np.pi * eps_si * field_si)) * 1e9
assert abs(drop_right / drop_formula - 1) < 1e-4
assert abs(x_right / x_formula - 1) < 1e-4
assert abs(drop_wrong / drop_right - np.sqrt(2)) < 1e-4
assert abs(x_wrong / x_right - np.sqrt(2)) < 1e-4
assert abs(a_right / x_right - field * x_right) < 1e-5


# ---------- emission over and through the barrier ----------
def action(energy, a, f):
    """WKB integral of the decay constant between the turning points."""
    height = barrier - np.atleast_1d(energy)
    root = np.sqrt(np.maximum(height ** 2 - 4 * a * f, 0))
    middle, half = height / (2 * f), root / (2 * f)
    nodes, weights = np.polynomial.legendre.leggauss(160)
    angle = (nodes + 1) * np.pi / 2
    x = middle[:, None] - half[:, None] * np.cos(angle)
    integrand = np.sqrt(2 * f / (hbar2_mass * x)) * (
        half[:, None] * np.sin(angle)) ** 2
    return integrand @ (weights * np.pi / 2)


def top_quantum(a, x):
    """hbar times the frequency of the inverted parabola at the top, eV."""
    return np.sqrt(hbar2_mass * 2 * a / x ** 3)


def emission(a, f, temp):
    """Current densities in A/cm^2: over the top only, and with WKB tunnelling."""
    thermal = sc.k * temp / sc.e
    x, drop = lowering(a, f)
    top = barrier - drop
    below = np.linspace(0, top, 4001)
    above = np.linspace(top, top + 30 * thermal, 6001)
    supply_below = np.log1p(np.exp(-below / thermal))
    supply_above = np.log1p(np.exp(-above / thermal))
    pass_below = 1 / (1 + np.exp(2 * action(below, a, f)))
    pass_above = 1 / (1 + np.exp(-2 * np.pi * (above - top)
                                 / top_quantum(a, x)))
    scale = (sc.e * mass * sc.k * temp * sc.e
             / (2 * np.pi ** 2 * sc.hbar ** 3) * 1e-4)
    over = scale * trapezoid(supply_above, above)
    full = scale * (trapezoid(supply_below * pass_below, below)
                    + trapezoid(supply_above * pass_above, above))
    return over, full


quantum_right = top_quantum(a_right, x_right)
small = 1e-3
near_top = 2 * action(barrier - drop_right - small, a_right, field)[0]
assert abs(near_top / (2 * np.pi * small / quantum_right) - 1) < 0.02

over_right, full_right = emission(a_right, field, temperature)
over_wrong, full_wrong = emission(a_wrong, field, temperature)
richardson = 4 * np.pi * mass * sc.k ** 2 * sc.e / sc.h ** 3 * 1e-4
current_formula = (richardson * temperature ** 2
                   * np.exp(-(barrier - drop_formula) / kt))
assert abs(over_right / current_formula - 1) < 1e-3
excess_formula = np.exp((np.sqrt(2) - 1) * drop_formula / kt)
assert abs(over_wrong / over_right / excess_formula - 1) < 1e-3
cold_right, _ = emission(a_right, field, 300.0)
cold_wrong, _ = emission(a_wrong, field, 300.0)

# ---------- permittivity read from a Schottky plot ----------
fields = np.linspace(0.02, 0.08, 7)
log_current = [np.log(emission(a_right, f, temperature)[0]) for f in fields]
plot_slope = np.polyfit(np.sqrt(fields), log_current, 1)[0] * kt
eps_read_right = coulomb / plot_slope ** 2
eps_read_wrong = 2 * coulomb / plot_slope ** 2
assert abs(eps_read_right / eps_optical - 1) < 1e-3
assert abs(eps_read_wrong / (2 * eps_optical) - 1) < 1e-3

# ---------- sizes of neglected effects ----------
drop_static = lowering(a_right * eps_optical / eps_static, field)[1]
drop_plates = lowest(lambda x: a_right * two_plate_factor(x, thickness)
                     + field * x)[1]
drop_screen = lowest(lambda x: a_right / (x + screening) + field * x)[1]
speed = np.sqrt(np.pi * sc.k * temperature / (2 * mass))
transit = x_right * 1e-9 / speed
period = sc.h / (vibration * sc.e)
mobility_needed = sc.e * transit / mass * 1e4
sheet = 2 * 0.1 * eps_static * sc.epsilon_0 * field_si / sc.e * 1e-4

print("Unit charge at unit distance from the plane (units of 1/r law)")
print(f"  induced potential at the charge, size: {induced_potential:.5f}")
print(f"  removal work, induced charge follows:  {work_following:.5f}")
print(f"  removal work, induced charge frozen:   {work_frozen:.5f}")
print(f"  field interaction energy, half space:  {field_half:.5f}")
print(f"  field interaction energy, all space:   {field_all:.5f}")
print(f"  anode charge, unit charge at 0.3 gap:  {anode_share:.4f}")
print("Inputs (rough typical values)")
print(f"  zero-field barrier: {barrier:.2f} eV")
print(f"  relative permittivity, optical: {eps_optical:.1f}")
print(f"  relative permittivity, static: {eps_static:.1f}")
print(f"  effective mass: {mass_ratio:.2f} free-electron masses")
print(f"  oxide thickness: {thickness:.1f} nm")
print(f"  field: {field_mv_cm:.2f} MV/cm = {field:.3f} V/nm")
print(f"  temperature: {temperature:.0f} K, kT = {kt:.5f} eV")
print("Barrier with the half / without the half")
print(f"  e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"  image coefficient a: {a_right:.5f} / {a_wrong:.5f} eV nm")
print(f"  position of top: {x_right:.4f} / {x_wrong:.4f} nm")
print(f"  lowering: {drop_right:.4f} / {drop_wrong:.4f} eV")
print(f"  barrier left: {barrier-drop_right:.4f} / "
      f"{barrier-drop_wrong:.4f} eV")
print(f"  ratio of lowerings: {drop_wrong/drop_right:.5f}")
print(f"  correct image part at top: {-a_right/x_right:.4f} eV")
print(f"  correct field part at top: {-field*x_right:.4f} eV")
print("Current density with the half / without the half")
print(f"  over the top: {over_right:.3e} / {over_wrong:.3e} A/cm2")
print(f"  with WKB tunnelling: {full_right:.3e} / {full_wrong:.3e} A/cm2")
print(f"  false excess, over the top: {over_wrong/over_right:.3f}")
print(f"  false excess, with WKB tunnelling: {full_wrong/full_right:.3f}")
print(f"  false excess at 300 K, over the top: {cold_wrong/cold_right:.3f}")
print("Relative permittivity read from the Schottky plot")
print(f"  correct / wrong formula: {eps_read_right:.3f} / "
      f"{eps_read_wrong:.3f}")
print("Neglected effects, correct barrier")
print(f"  crude WKB factor on current: {full_right/over_right:.3f}")
print(f"  lowering with static permittivity: {drop_static:.4f} eV")
print(f"  transit time to top: {transit*1e15:.2f} fs")
print(f"  lattice period for {vibration:.2f} eV: {period*1e15:.1f} fs")
print(f"  lower bound on mobility for free transit: {mobility_needed:.1f} cm2/Vs")
print(f"  second electrode, change of lowering: "
      f"{(drop_plates-drop_right)*1e3:.4f} meV")
print(f"  image term alone moved {screening:.2f} nm, change of lowering: "
      f"{(drop_screen-drop_right)*1e3:.3f} meV")
print(f"  mid-oxide sheet for 10% field change: {sheet:.2e} cm-2")
print(f"  field / rough breakdown field of {breakdown:.1f} MV/cm: "
      f"{field_mv_cm/breakdown:.3f}")
print("OK")
```

Running it gives:

```
Unit charge at unit distance from the plane (units of 1/r law)
  induced potential at the charge, size: 0.50000
  removal work, induced charge follows:  0.25000
  removal work, induced charge frozen:   0.50000
  field interaction energy, half space:  0.25000
  field interaction energy, all space:   0.50000
  anode charge, unit charge at 0.3 gap:  -0.3000
Inputs (rough typical values)
  zero-field barrier: 1.00 eV
  relative permittivity, optical: 4.5
  relative permittivity, static: 25.0
  effective mass: 0.30 free-electron masses
  oxide thickness: 20.0 nm
  field: 0.50 MV/cm = 0.050 V/nm
  temperature: 400 K, kT = 0.03447 eV
Barrier with the half / without the half
  e^2/(4 pi eps0): 1.43996 eV nm
  image coefficient a: 0.08000 / 0.16000 eV nm
  position of top: 1.2649 / 1.7888 nm
  lowering: 0.1265 / 0.1789 eV
  barrier left: 0.8735 / 0.8211 eV
  ratio of lowerings: 1.41421
  correct image part at top: -0.0632 eV
  correct field part at top: -0.0632 eV
Current density with the half / without the half
  over the top: 5.692e-05 / 2.603e-04 A/cm2
  with WKB tunnelling: 1.069e-04 / 4.172e-04 A/cm2
  false excess, over the top: 4.572
  false excess, with WKB tunnelling: 3.904
  false excess at 300 K, over the top: 7.589
Relative permittivity read from the Schottky plot
  correct / wrong formula: 4.500 / 9.000
Neglected effects, correct barrier
  crude WKB factor on current: 1.877
  lowering with static permittivity: 0.0537 eV
  transit time to top: 7.10 fs
  lattice period for 0.05 eV: 82.7 fs
  lower bound on mobility for free transit: 41.6 cm2/Vs
  second electrode, change of lowering: 0.0386 meV
  image term alone moved 0.05 nm, change of lowering: -2.500 meV
  mid-oxide sheet for 10% field change: 1.38e+12 cm-2
  field / rough breakdown field of 4.0 MV/cm: 0.125
OK
```
